\section*{Sub-thermionic switching over a barrier with a graphene Dirac source}

\section{Where the usual limit comes from}

\textbf{Q.} I have always taken about 60 mV per decade at room temperature as the floor for a transistor whose carriers climb over a barrier. How can changing the source alter that, if nothing tunnels?

\textbf{A.} We need to see which part of the current integral produces the floor. Take an n-type device. Measure energies from the source Fermi level, and let $E_b$ be the top of the channel barrier. Suppose that electrons cross elastically, that those below $E_b$ are blocked, and that the drain bias is large enough to neglect injection from the drain. The Landauer current is
\begin{equation}
I=\frac{2q}{h}\int_{E_b}^{\infty}\mathcal T(E)\,f(E)\,dE ,
\label{landauer}
\end{equation}
where $\mathcal T$ is the transmission summed over modes of one spin, the factor 2 counts spin, and $f$ is the source Fermi function. In the subthreshold range $E_b$ lies several $kT$ above the Fermi level, so $f\simeq e^{-E/kT}$.

For ideal gate coupling, $dE_b=-q\,dV_G$. The subthreshold swing is the gate voltage per decade of current:
\begin{equation}
SS=\frac{dV_G}{d\log_{10}I}
=\frac{\ln 10}{q}\left(-\frac{d\ln I}{dE_b}\right)^{-1}.
\label{ss}
\end{equation}

Now let the transmission belong to the channel, so that it moves rigidly with the barrier: $\mathcal T=h(E-E_b)$, where $h(\cdot)$ is a dimensionless function, not the Planck constant $h$ in the prefactor of (\ref{landauer}). With $x=E-E_b$,
\begin{equation}
I\propto\int_0^\infty h(x)e^{-(E_b+x)/kT}dx
=e^{-E_b/kT}\int_0^\infty h(x)e^{-x/kT}dx .
\end{equation}
The last integral does not contain $E_b$. Hence $-d\ln I/dE_b=1/kT$ and $SS=(kT/q)\ln10$, which is 59.5 mV/decade at 300 K. The shape of $h$ has dropped out, so within this model no choice of channel density of states changes the limit.

\textbf{Q.} Then what does a source do that a channel cannot?

\textbf{A.} Its energy dependence can stay fixed while the barrier moves. Write $\mathcal T=g(E)h(E-E_b)$, with $g$ belonging to the source. The same substitution gives
\begin{equation}
I\propto e^{-E_b/kT}\int_0^\infty g(E_b+x)h(x)e^{-x/kT}dx .
\end{equation}
There are now two places where $E_b$ appears. Differentiating both and dividing by $-I$,
\begin{equation}
-\frac{d\ln I}{dE_b}=\frac1{kT}-\frac{\langle g'\rangle}{\langle g\rangle},
\qquad
\langle A\rangle=\frac{\int_0^\infty A(E_b+x)h(x)e^{-x/kT}dx}{\int_0^\infty h(x)e^{-x/kT}dx}.
\label{general}
\end{equation}
If $g$ falls with energy, $\langle g'\rangle$ is negative and the switching is steeper. Raising the barrier then does two things: it moves the threshold into a thinner part of the Boltzmann tail, and into a range where the source supplies fewer modes. The source is no colder than before, and its occupation $f$ is unchanged; it is the product $gf$ that falls faster than $f$ does.

\section{The graphene source}

\textbf{Q.} Why does graphene supply such a $g$? And is it the density of states that matters, or something else?

\textbf{A.} The current counts modes, which involve velocity as well as density of states. In graphene the two are proportional. Near the Dirac point $E_D$, the wavevector measured from the band corner is $k=|E-E_D|/\hbar v$, with constant speed $v$. With two spins and two valleys, the number of states per area within energy $\varepsilon=|E-E_D|$ of the Dirac point, in one cone, is
\begin{equation}
4\,\frac{\pi k^2}{(2\pi)^2}=\frac{\varepsilon^2}{\pi(\hbar v)^2},
\qquad\text{so}\qquad
D=\frac{2\varepsilon}{\pi(\hbar v)^2}.
\end{equation}
For the modes, the transverse wavevector runs from $-k$ to $k$ in steps of $2\pi/W$ for a source of width $W$. Two valleys of one spin give
\begin{equation}
\frac{M}{W}=2\,\frac{2k}{2\pi}=\frac{2|E-E_D|}{\pi\hbar v}=\hbar v\,D .
\label{modes}
\end{equation}
To get a falling count above the Fermi level, dope the graphene p-type, so that $E_D>0$. Electrons with $0<E<E_D$ then move in the upper part of the lower cone, where $M$ decreases towards $E_D$. With n-type doping the Dirac point lies below the Fermi level, $M$ rises with energy, and (\ref{general}) gives a swing above the limit.

\textbf{Q.} How much does the linear decrease gain?

\textbf{A.} Let the source be the bottleneck at every energy, so that $\mathcal T\propto|E_D-E|$ and $h=1$. Define $u=(E_D-E_b)/kT>0$ and $y=(E-E_b)/kT$. Then $E_D-E=kT(u-y)$ and $dE=kT\,dy$, so
\begin{equation}
I\propto (kT)^2e^{-E_b/kT}F(u),\qquad
F(u)=\int_0^u(u-y)e^{-y}dy+\int_u^\infty(y-u)e^{-y}dy .
\label{F}
\end{equation}
The first integral is the lower cone. By parts it equals $u-\int_0^ue^{-y}dy=u-1+e^{-u}$. The second is the upper cone; with $z=y-u$ it equals $e^{-u}\int_0^\infty ze^{-z}dz=e^{-u}$. Together,
\begin{equation}
F(u)=u-1+2e^{-u}.
\end{equation}
The slope follows from the lower limit of the current integral. With the same constant of proportionality,
\begin{equation}
-\frac{dI}{dE_b}\propto g(E_b)e^{-E_b/kT}=kT\,u\,e^{-E_b/kT}.
\end{equation}
Dividing by $I$ gives $-d\ln I/dE_b=u/(kT\,F)$. The swing relative to the thermionic limit is therefore
\begin{equation}
R(u)=\frac{SS}{(kT/q)\ln10}=\frac{F(u)}{u}=1-\frac{1-2e^{-u}}{u}.
\label{R}
\end{equation}
It is below 1 when $2e^{-u}<1$, that is, when $u>\ln2$. Far below the Dirac point $R\simeq1-1/u$, and the gain fades because $g$ changes little, relative to itself, over one $kT$.

\textbf{Q.} So I should bring the barrier as close to the Dirac point as I can?

\textbf{A.} Only up to a point. Differentiate (\ref{R}):
\begin{equation}
\frac{dR}{du}=\frac{1-2(u+1)e^{-u}}{u^2}.
\end{equation}
The function $(u+1)e^{-u}$ has derivative $-ue^{-u}$, so it falls steadily from 1 to 0 and equals $1/2$ once, at $u_*=1.678$. There $dR/du$ changes from negative to positive, which makes it the minimum. Inserting $2e^{-u_*}=1/(u_*+1)$,
\begin{equation}
R_{\min}=\frac{1}{u_*}\left(u_*-1+\frac1{u_*+1}\right)
=\frac{1}{u_*}\,\frac{u_*^2}{u_*+1}=\frac{u_*}{u_*+1}=0.627 .
\end{equation}
At 300 K this is 37.3 mV/decade. In this model the ratio does not depend on $v$ or on the doping, provided the barrier at this point is still several $kT$ above the Fermi level.

\textbf{Q.} What stops it from going lower?

\textbf{A.} The upper cone. Without its contribution, $R$ would be $(u-1+e^{-u})/u$, which behaves as $u/2$ for small $u$ and vanishes at the Dirac point: the source would have no states left to send. The real cone reopens above $E_D$, and its electrons remain when those of the lower cone have been cut off. As $u\to0^+$, $F\to1$ and $R\simeq1/u$ diverges, because at the Dirac point a small barrier shift removes no modes.

If the barrier rises past the Dirac point, put $w=(E_b-E_D)/kT>0$. The integral becomes $\int_0^\infty(w+y)e^{-y}dy=w+1$, the source factor at the barrier is $w$, and
\begin{equation}
R=1+\frac1w .
\label{above}
\end{equation}
The swing is now worse than thermionic. The advantage ends at $u=\ln2$ as the barrier rises; towards lower barriers it fades gradually, as $1/u$, while the Boltzmann form holds. Once the barrier comes close to the Fermi level, the occupation flattens and the advantage is lost there too; at 300 K this happens at a barrier of about $0.5kT$ for $E_D=0.15$ eV, $1.2kT$ for 0.25 eV and $2.2kT$ for 0.6 eV. The useful range is therefore a window with one sharp edge.

\section{Numbers for a device}

\textbf{Q.} Can you put currents on this window?

\textbf{A.} Take $T=300$ K, $kT=25.85$ meV, $v=10^6$ m/s and $E_D=0.25$ eV. The zero-temperature hole density is $E_D^2/[\pi(\hbar v)^2]=4.6\times10^{12}$ cm$^{-2}$. From (\ref{landauer}), (\ref{modes}) and (\ref{F}), with energies in eV in the second factor,
\begin{equation}
\frac IW=\frac{2q^2}{h}\,\frac{2(kT)^2}{\pi\hbar v}\,e^{-E_b/kT}F(u)
=50.1\,e^{-E_b/kT}F(u)\ \mu\text{A}/\mu\text{m}.
\end{equation}
At $E_b=0.10$ eV, $u=0.15/0.02585=5.80$ and $F=4.81$, so the current is $50.1\times0.0209\times4.81=5.0\ \mu$A/$\mu$m. Numerical integration with the full Fermi function gives:
\begin{center}
\begin{tabular}{ccc}
$E_b$ (eV) & $I/W$ ($\mu$A/$\mu$m) & $SS$ (mV/decade)\\
0.050 & 45 & 55.1\\
0.100 & 5.0 & 49.8\\
0.150 & 0.44 & 44.8\\
0.207 & 0.018 & 37.3\\
0.232 & 0.0044 & 59.5\\
0.300 & 0.0013 & 90.3
\end{tabular}
\end{center}
The fourth row is the optimum and the fifth is $u=\ln2$, the edge of the window. Between 0.10 eV and that edge the current falls by $\log_{10}(4.975/0.004382)=3.06$ decades for 132 mV of gate voltage, an average of 43 mV/decade. The thermionic limit would need 182 mV for the same decades.

\textbf{Q.} My off-current target may be lower than that last useful current.

\textbf{A.} Then the doping has to move the window. At its edge $e^{-E_b/kT}=2e^{-E_D/kT}$ and $F=\ln2$, so the current there is $50.1\times2\ln2\times e^{-E_D/kT}\ \mu$A/$\mu$m at 300 K. A higher $E_D$ lowers it exponentially. The price is a larger $u$ at a given barrier height, and so a smaller gain $1/u$ in the upper decades.

\section{What can spoil it}

\textbf{Q.} You assumed that the source is the bottleneck. Is that reasonable for a semiconductor channel?

\textbf{A.} It depends on mass and scattering. Take two valleys and mass $0.5\,m_e$, roughly as in monolayer MoS$_2$. At $kT$ above its band edge the channel has $k=0.58$ nm$^{-1}$; at $kT$ from the Dirac point graphene has 0.039 nm$^{-1}$. With equal valley numbers the channel is richer in modes by a factor of 15.

Scattering lets only a fraction $\tau$ of the channel modes through. As an estimate, set $\mathcal T$ equal to the smaller of the graphene count and $\tau$ times the channel count, the latter growing as $\sqrt{E-E_b}$. Numerical integration, with the lowest swing sought for $u$ between about 0.5 and 6, gives 37.5, 46.7, 58.2 and 59.4 mV/decade for $\tau=1$, 0.1, 0.01 and 0.001. Combining the two counts like conductances in series gives 39.5, 46.3, 54.8 and 58.5 instead, so these values are uncertain by a few mV/decade. As the channel takes over as bottleneck, $\mathcal T$ moves with the barrier and the rigid case returns.

\textbf{Q.} And if electrons lose or gain energy before they reach the barrier?

\textbf{A.} Suppose there is a semiconductor region between graphene and barrier in which electrons equilibrate faster than they leave over the barrier. The energies that graphene supplies poorly are then refilled from the others. That region acts as the source, and its mode count replaces $g$ in (\ref{general}). If the count is constant or rises with energy, the swing is at or above the limit. My numbers do not include this process, so they require the path from graphene to barrier top to be short compared with the energy relaxation length.

\textbf{Q.} What if my gate also changes the doping of the graphene?

\textbf{A.} Let $E_D$ shift by a fraction $a$ of the barrier shift. Then $du/dE_b=-(1-a)/kT$, and differentiating $\ln I=-E_b/kT+\ln F+\text{const}$ gives
\begin{equation}
\frac1R=1+(1-a)\frac{F'(u)}{F(u)},\qquad F'(u)=1-2e^{-u}.
\end{equation}
For $a=0$, $F+F'=u$ restores (\ref{R}); for $a=1$ the source moves rigidly with the barrier and $R=1$. With the barrier held at $u_*$, $a=0.2$ gives 40.3 mV/decade and $a=0.5$ gives 45.9. The source therefore needs its own doping control, screened from the channel gate.

\textbf{Q.} My graphene has charge puddles, so it has no single Dirac point.

\textbf{A.} Average $|E_D-E|$ over a Gaussian spread of $E_D$, keeping the barrier uniform. The average no longer reaches zero, and its decrease is gentler near the mean Dirac point. Repeating the integration numerically, the lowest swing is 38.2, 41.8 and 46.9 mV/decade for standard deviations of 10, 25 and 50 meV. For 50 meV the best barrier moves down to 0.164 eV.

\textbf{Q.} Are you sure that tunnelling is negligible in the example?

\textbf{A.} For a long enough channel. I take a rectangular barrier of length $L$ at the optimum height, with transmission $\exp[-2L\sqrt{2m(E_b-E)}/\hbar]$ below its top, the channel mass $m=0.5\,m_e$ and the same source factor. The tunnelling current is then 0.6\% of the over-barrier current at $L=20$ nm and 15\% at 5 nm. The mechanism does not use this current. At 5 nm it adds visibly to the total but moves the lowest swing only to 37.7 mV/decade; at 3 nm it is several times the over-barrier current, and the swing at this barrier height rises to about 71.

\textbf{Q.} How does all this compare with a device I could build?

\textbf{A.} The doping and channel mass are realistic, but the sharp Dirac point and perfect transmission are favourable. The model also assumes that the gated channel top is the highest barrier on the path. A real contact between graphene and a semiconductor has its own barrier, set by the band alignment and raised for electrons by p-type doping; if that barrier is the higher one, these numbers do not apply. A direct contact to MoS$_2$ is likely to be such a case: with rough values of 4.2 eV for its electron affinity and 4.6 eV for the work function of neutral graphene, simple alignment puts its band edge above the Dirac point whatever the doping, and electrons passing over that edge gain nothing from the lower cone. Puddle spreads of some tens of meV are a rough expectation for graphene on an oxide, which puts the lowest swing in the forties rather than at 37 mV/decade. If the mean free path is a few nanometres, again a rough figure, a 20 nm channel has $\tau$ near 0.1, which alone gives 47. Averaging the smaller-count estimate over a 25 meV puddle spread combines the two effects and gives about 51 mV/decade. Interface traps of $10^{12}$ cm$^{-2}$eV$^{-1}$ under 1 nm of SiO$_2$ multiply the swing by $1+C_{it}/C_{ox}=1.046$, taking the ideal optimum to 39.0 mV/decade. The electrons that carry the current also load the gate. For ballistic injection into the $0.5\,m_e$ channel under the same oxide, their charge leaves the optimum unchanged and moves the window average only from 43 to 44, but it raises the swing to about 55 mV/decade at $E_b=0.10$ eV and about 90 at 0.05 eV, so ideal coupling does not hold for the top row of the table. At an operating temperature of 358 K the limit and the optimum both scale with $T$, to 71.0 and 44.5 mV/decade.

\textbf{Q.} So what should I look for to tell this mechanism from tunnelling?

\textbf{A.} Changing the source doping and the temperature tests the model. In it the steep region follows the Dirac point, an n-doped source loses it, and the swing at fixed $u$ is proportional to $T$. These signs show that the source filters the energies, but they do not exclude tunnelling. A band-to-band tunnelling transistor also needs a p-type source, its steep region follows the source band edge, and in a simple model its swing at a fixed number of $kT$ from that edge is also nearly proportional to $T$. For the same barrier height of 0.10 eV, and with the Boltzmann form of $f$ in both cases, moving $E_D$ from $+0.25$ to $-0.25$ eV changes the swing from 49.3 to 63.9 mV/decade. (The table's 49.8 uses the full Fermi function.) The barrier and the temperature are unchanged in that comparison; what has changed is the source's mode count, which falls with energy at the barrier in the first case and rises in the second.

Numbers in the example were calculated in double precision.
